# The Real RHF Orbital Hessian from the Baker-Campbell-Hausdorff Expansion: a program that tests the result

```python
"""
Result under test: for a real closed-shell determinant with orbitals rotated as
C -> C exp(K), K_ai = kappa_ai = -K_ia (i, j occupied; a, b empty),
    dE/dkappa_ai              = 4 F_ai
    d2E/dkappa_ai dkappa_bj   = 4 [ delta_ij F_ab - delta_ab F_ij
                                    + 4 (ai,bj) - (ab,ij) - (aj,bi) ]
F is the Fock matrix, (pq,rs) a two-electron integral in charge-cloud order.
For canonical orbitals the Fock part is (e_a - e_i) delta_ab delta_ij.
Part 1 tests the operator algebra with explicit Fock-space matrices.
Part 2 tests the formula for water by finite differences of the energy.
Energies are in hartree (Eh), rotation parameters in radians.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import value
from pyscf import gto, scf

rng = np.random.default_rng(7)


def rotation(kappa, nocc):
    """Orthogonal matrix exp(K) from the empty-by-occupied block kappa."""
    nvir = kappa.size // nocc
    K = np.zeros((nocc + nvir, nocc + nvir))
    K[nocc:, :nocc] = kappa.reshape(nvir, nocc)
    K[:nocc, nocc:] = -K[nocc:, :nocc].T
    return expm(K)


def mean_field_matrix(eri):
    """Coulomb minus half exchange, as a matrix acting on a density vector."""
    n = eri.shape[0]
    return (eri - 0.5 * eri.transpose(0, 2, 1, 3)).reshape(n * n, n * n)


def determinant_energy(h, G, C, nocc):
    P = 2 * C[:, :nocc] @ C[:, :nocc].T
    p = P.ravel()
    return p @ h.ravel() + 0.5 * p @ (G @ p)


def fock_matrix(h, G, C, nocc):
    P = 2 * C[:, :nocc] @ C[:, :nocc].T
    return C.T @ (h + (G @ P.ravel()).reshape(h.shape)) @ C


def transform(eri, C):
    return np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, C, C, C, C, optimize=True)


def hessian_formula(F, g, nocc, two_electron=True):
    """Derived Hessian; F and g are in the orbital basis."""
    o, v = slice(0, nocc), slice(nocc, None)
    nvir = F.shape[0] - nocc
    H = np.einsum('ab,ij->aibj', F[v, v], np.eye(nocc))
    H = H - np.einsum('ab,ij->aibj', np.eye(nvir), F[o, o])
    if two_electron:
        H = H + 4 * g[v, o, v, o]
        H = H - g[v, v, o, o].transpose(0, 2, 1, 3)
        H = H - g[v, o, v, o].transpose(0, 3, 2, 1)
    return 4 * H.reshape(nvir * nocc, nvir * nocc)


# ---------- Part 1: operator algebra in an explicit Fock space ----------
n, no = 4, 2
nv = n - no
lower, parity, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
annihilate = []
for k in range(2 * n):
    m = np.eye(1)
    for site in range(2 * n):
        m = np.kron(m, parity if site < k else lower if site == k else one)
    annihilate.append(m)
dim = 2 ** (2 * n)
E = np.zeros((n, n, dim, dim))
for p in range(n):
    for q in range(n):
        for s in range(2):
            E[p, q] += annihilate[2 * p + s].T @ annihilate[2 * q + s]

h = rng.normal(size=(n, n))
h = h + h.T
B = rng.normal(size=(5, n, n))
B = 0.4 * (B + B.transpose(0, 2, 1))
g = np.einsum('Lpq,Lrs->pqrs', B, B)
Ham = np.einsum('pq,pqxy->xy', h - 0.5 * np.einsum('prrq->pq', g), E)
for p in range(n):
    for q in range(n):
        Ham += 0.5 * E[p, q] @ np.tensordot(g[p, q], E, axes=2)

ref = np.zeros(dim)
ref[0] = 1.0
for k in reversed(range(2 * no)):
    ref = annihilate[k].T @ ref
G = mean_field_matrix(g)
F = fock_matrix(h, G, np.eye(n), no)
E0 = ref @ Ham @ ref
assert abs(E0 - determinant_energy(h, G, np.eye(n), no)) < 1e-10

# commutator of excitation operators, applied to a random vector
vec = rng.normal(size=dim)
Ev = E @ vec
for p in range(n):
    for q in range(n):
        for r in range(n):
            for s in range(n):
                left = E[p, q] @ Ev[r, s] - E[r, s] @ Ev[p, q]
                right = (r == q) * Ev[p, s] - (p == s) * Ev[r, q]
                assert np.allclose(left, right, atol=1e-10)

pairs = [(a, i) for a in range(no, n) for i in range(no)]
T = [E[a, i] - E[i, a] for a, i in pairs]
hess_model = hessian_formula(F, g, no)
grad_model = np.array([4 * F[a, i] for a, i in pairs])
comm_grad = np.zeros(len(pairs))
comm_hess = np.zeros((len(pairs), len(pairs)))
for x, (a, i) in enumerate(pairs):
    first = Ham @ T[x] - T[x] @ Ham
    comm_grad[x] = ref @ first @ ref
    assert abs(ref @ Ham @ E[a, i] @ ref - 2 * F[a, i]) < 1e-10
    for y, (b, j) in enumerate(pairs):
        comm_hess[x, y] = ref @ (first @ (T[y] @ ref)) - ref @ (T[y] @ (first @ ref))
        ket = E[b, j] @ ref
        single = (E[a, i] @ ref) @ (Ham @ ket - E0 * ket)
        double = ref @ (Ham @ (E[a, i] @ ket))
        dij, dab = float(i == j), float(a == b)
        assert abs(single - 2 * (dij * F[a, b] - dab * F[i, j]
                                 + 2 * g[a, i, b, j] - g[a, b, i, j])) < 1e-10
        assert abs(double - 2 * (2 * g[a, i, b, j] - g[a, j, b, i])) < 1e-10
        back = E[i, a] @ ket
        assert np.allclose(back, 2 * dij * dab * ref, atol=1e-12)
order_gap = np.abs(comm_hess - comm_hess.T).max()
model_grad_err = np.abs(comm_grad - grad_model).max()
model_hess_err = np.abs(comm_hess - hess_model).max()
assert np.abs(grad_model).max() > 0.1      # the model is not at a stationary point
assert order_gap < 1e-9 and model_grad_err < 1e-9 and model_hess_err < 1e-9

# rotating the state equals rotating the orbitals, at a large angle
kap = rng.normal(size=len(pairs))
kap /= np.linalg.norm(kap)
state = expm(0.7 * sum(c * t for c, t in zip(kap, T))) @ ref
E_orbital = determinant_energy(h, G, rotation(0.7 * kap, no), no)
rotation_err = abs(state @ Ham @ state - E_orbital)
assert rotation_err < 1e-9


def remainder(t):
    model = E0 + t * grad_model @ kap + 0.5 * t * t * kap @ hess_model @ kap
    return determinant_energy(h, G, rotation(t * kap, no), no) - model


cubic_ratio = remainder(4e-3) / remainder(2e-3)
assert 7.5 < cubic_ratio < 8.5

print("Model, 4 orbitals, random integrals (Eh):")
print(f" largest |gradient| element          {np.abs(grad_model).max():.4f}")
print(f" gradient: commutator - formula      {model_grad_err:.1e}")
print(f" Hessian: commutator - formula       {model_hess_err:.1e}")
print(f" Hessian: change on swapping order   {order_gap:.1e}")
print(f" state vs orbital rotation, 0.7 rad  {rotation_err:.1e}")
print(f" remainder ratio on halving angle    {cubic_ratio:.3f}")

# ---------- Part 2: water ----------
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
x, z = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[['O', (0, 0, 0)], ['H', (x, 0, z)], ['H', (-x, 0, z)]],
            basis='6-31g', unit='Angstrom', verbose=0)
mf = scf.RHF(mol)
mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-8
mf.kernel()
assert mf.converged
h = mf.get_hcore()
eri = mol.intor('int2e')
G = mean_field_matrix(eri)
C0, eps = mf.mo_coeff, mf.mo_energy
no = mol.nelectron // 2
nv = len(eps) - no
npar = no * nv


def energy(C, kappa):
    return determinant_energy(h, G, C @ rotation(kappa, no), no)


def difference_gradient(C, step=2e-3):
    out = np.zeros(npar)
    for p in range(npar):
        d = np.zeros(npar)
        d[p] = step
        near = energy(C, d) - energy(C, -d)
        far = energy(C, 2 * d) - energy(C, -2 * d)
        out[p] = (8 * near - far) / (12 * step)
    return out


def difference_hessian(C, step=2e-3):
    """Four-point mixed differences at two steps, extrapolated."""
    out = np.zeros((npar, npar))
    for p in range(npar):
        for q in range(p + 1):
            val = []
            for s in (step, 2 * step):
                dp, dq = np.zeros(npar), np.zeros(npar)
                dp[p], dq[q] = s, s
                val.append((energy(C, dp + dq) - energy(C, dp - dq)
                            - energy(C, dq - dp) + energy(C, -dp - dq)) / (4 * s * s))
            out[p, q] = out[q, p] = (4 * val[0] - val[1]) / 3
    return out


E_scf = energy(C0, np.zeros(npar))
assert abs(E_scf + mol.energy_nuc() - mf.e_tot) < 1e-8
g0 = transform(eri, C0)
H0 = hessian_formula(np.diag(eps), g0, no)
D0 = difference_hessian(C0)
err0 = np.abs(H0 - D0).max()
assert err0 < 1e-6      # rounding of energies near 85 Eh divided by step squared

print(f"Water RHF/6-31G: O-H {bond} angstrom, angle {angle} degrees")
print(f" occupied, empty, rotations          {no}, {nv}, {npar}")
print(f" total RHF energy                    {mf.e_tot:.6f} Eh")
print(f" largest |Hessian| element           {np.abs(H0).max():.4f} Eh")
print(f" Hessian: max |formula - difference| {err0:.1e} Eh")

# HOMO-LUMO diagonal element
i, a = no - 1, no
hl = (a - no) * no + i
print("HOMO-LUMO diagonal element (Eh):")
print(f" e_i (HOMO)                          {eps[i]:.6f}")
print(f" e_a (LUMO)                          {eps[a]:.6f}")
print(f" (ai,ai)                             {g0[a, i, a, i]:.6f}")
print(f" (aa,ii)                             {g0[a, a, i, i]:.6f}")
print(f" Fock part 4(e_a - e_i)              {4 * (eps[a] - eps[i]):.6f}")
print(f" element, formula                    {H0[hl, hl]:.6f}")
print(f" element, finite difference          {D0[hl, hl]:.6f}")

# largest off-diagonal element
off = np.abs(H0 - np.diag(np.diag(H0)))
r, c = np.unravel_index(np.argmax(off), off.shape)
a1, i1, b1, j1 = r // no + no, r % no, c // no + no, c % no
print("Largest off-diagonal element (Eh), orbitals counted from 1:")
print(f" a, i, b, j                          {a1+1}, {i1+1}, {b1+1}, {j1+1}")
print(f" (ai,bj)                             {g0[a1, i1, b1, j1]:.6f}")
print(f" (ab,ij)                             {g0[a1, b1, i1, j1]:.6f}")
print(f" (aj,bi)                             {g0[a1, j1, b1, i1]:.6f}")
print(f" element, formula                    {H0[r, c]:.6f}")
print(f" element, finite difference          {D0[r, c]:.6f}")

# plain three-point difference: truncation and rounding error
print("Three-point difference, HOMO-LUMO element, |error| (Eh):")
step_err = {}
for s in (4e-2, 2e-2, 1e-2, 1e-3, 1e-7):
    d = np.zeros(npar)
    d[hl] = s
    second = (energy(C0, d) - 2 * E_scf + energy(C0, -d)) / s**2
    step_err[s] = abs(second - H0[hl, hl])
    print(f" step {s:.0e} rad                      {step_err[s]:.1e}")
assert 3.8 < step_err[2e-2] / step_err[1e-2] < 4.2
assert step_err[1e-7] > step_err[1e-2]

# lowest curvature and the energy rise it predicts
lam, vecs = np.linalg.eigh(H0)
t = 0.05
rise = energy(C0, t * vecs[:, 0]) - E_scf
predicted = 0.5 * lam[0] * t**2
assert lam[0] > 0 and abs(rise / predicted - 1) < 0.05
ev = value('Hartree energy in eV')
print(f"Lowest Hessian eigenvalue            {lam[0]:.6f} Eh = {lam[0]*ev:.3f} eV")
print(f"Highest Hessian eigenvalue           {lam[-1]:.4f} Eh")
print(f"Energy rise at {t} rad, predicted   {predicted:.4e} Eh")
print(f"Energy rise at {t} rad, actual      {rise:.4e} Eh")

# displaced orbitals: not stationary, not canonical
shift = rng.normal(size=npar)
shift *= 0.1 / np.linalg.norm(shift)
C1 = C0 @ rotation(shift, no)
F1 = fock_matrix(h, G, C1, no)
grad1 = 4 * F1[no:, :no].ravel()
gerr1 = np.abs(grad1 - difference_gradient(C1)).max()
herr1 = np.abs(hessian_formula(F1, transform(eri, C1), no) - difference_hessian(C1)).max()
assert np.abs(grad1).max() > 1e-2 and gerr1 < 1e-7 and herr1 < 1e-6
print(f"Displaced orbitals, |kappa| = {np.linalg.norm(shift):.2f} rad:")
print(f" energy above the SCF solution       {energy(C1, 0*shift) - E_scf:.6f} Eh")
print(f" gradient: max |formula - difference| {gerr1:.1e} Eh")
print(f" Hessian: max |formula - difference| {herr1:.1e} Eh")


def newton(C, two_electron, steps=6):
    norms = []
    for k in range(steps + 1):
        F = fock_matrix(h, G, C, no)
        grad = 4 * F[no:, :no].ravel()
        norms.append(np.linalg.norm(grad))
        if k < steps:
            H = hessian_formula(F, transform(eri, C), no, two_electron)
            C = C @ rotation(-np.linalg.solve(H, grad), no)
    return norms, energy(C, np.zeros(npar))


full, E_full = newton(C1, True)
fock_only, E_fock = newton(C1, False)
print("Gradient norm (Eh): step, full Hessian, Fock part only")
for k, (u, w) in enumerate(zip(full, fock_only)):
    print(f" {k}   {u:.2e}   {w:.2e}")
print(f"Newton energy minus SCF energy       {E_full - E_scf:.1e} Eh")
assert full[-1] < 1e-8 and abs(E_full - E_scf) < 1e-9
assert fock_only[-1] > 1e-5

print("all good")
```

It prints:

```
Model, 4 orbitals, random integrals (Eh):
 largest |gradient| element          6.9458
 gradient: commutator - formula      8.9e-16
 Hessian: commutator - formula       5.3e-15
 Hessian: change on swapping order   0.0e+00
 state vs orbital rotation, 0.7 rad  8.9e-16
 remainder ratio on halving angle    7.986
Water RHF/6-31G: O-H 0.96 angstrom, angle 104.5 degrees
 occupied, empty, rotations          5, 8, 40
 total RHF energy                    -75.983940 Eh
 largest |Hessian| element           86.3755 Eh
 Hessian: max |formula - difference| 1.3e-08 Eh
HOMO-LUMO diagonal element (Eh):
 e_i (HOMO)                          -0.501236
 e_a (LUMO)                          0.203128
 (ai,ai)                             0.012759
 (aa,ii)                             0.370165
 Fock part 4(e_a - e_i)              2.817456
 element, formula                    1.489908
 element, finite difference          1.489908
Largest off-diagonal element (Eh), orbitals counted from 1:
 a, i, b, j                          12, 3, 9, 5
 (ai,bj)                             0.099487
 (ab,ij)                             0.022666
 (aj,bi)                             0.014256
 element, formula                    1.444110
 element, finite difference          1.444110
Three-point difference, HOMO-LUMO element, |error| (Eh):
 step 4e-02 rad                      2.0e-04
 step 2e-02 rad                      5.0e-05
 step 1e-02 rad                      1.2e-05
 step 1e-03 rad                      1.0e-07
 step 1e-07 rad                      7.2e+00
Lowest Hessian eigenvalue            1.435995 Eh = 39.075 eV
Highest Hessian eigenvalue           86.4788 Eh
Energy rise at 0.05 rad, predicted   1.7950e-03 Eh
Energy rise at 0.05 rad, actual      1.7951e-03 Eh
Displaced orbitals, |kappa| = 0.10 rad:
 energy above the SCF solution       0.165613 Eh
 gradient: max |formula - difference| 8.3e-11 Eh
 Hessian: max |formula - difference| 9.1e-09 Eh
Gradient norm (Eh): step, full Hessian, Fock part only
 0   4.95e+00   4.95e+00
 1   3.06e-02   2.52e-01
 2   4.36e-05   9.61e-02
 3   4.97e-10   5.64e-02
 4   2.38e-14   3.28e-02
 5   2.62e-14   1.94e-02
 6   1.87e-14   1.15e-02
Newton energy minus SCF energy       -8.5e-14 Eh
all good
```
